Arsenic-pressure dependence of interstitial-limited zinc diffusion in GaAs

**1. A case with a fixed hole density**

Suppose that another acceptor, uniformly distributed and immobile, fixes the hole density p in a GaAs crystal. A much smaller amount of zinc is then introduced. Nearly all of it sits on gallium sites as the immobile acceptor Zn_s(−), with concentration C_s. A small part is interstitial, Zn_i(+), with concentration C_i and diffusivity D_i. The uniform hole density produces no electric field.

An interstitial zinc atom can enter a gallium site by ejecting its gallium atom:

Zn_i(+) ⇌ Zn_s(−) + I_Ga(0) + 2h.

Here I_Ga(0) is a neutral gallium interstitial and h is a hole. The charge is +1 on both sides. For dilute species, local equilibrium gives

C_i = C_s C_I0 p²/K_k,

where C_I0 is the concentration of I_Ga(0) and K_k depends on temperature. If native defects are in equilibrium, C_I0 is uniform, and the zinc flux is

J = −D_i dC_i/dx = −D_i (C_I0 p²/K_k) dC_s/dx.

The effective diffusivity of substitutional zinc is therefore D_i C_I0 p²/K_k. Raising the arsenic pressure lowers the gallium chemical potential, and with it C_I0. Four arsenic atoms make one As4 molecule, so the change per gallium atom carries a factor 1/4. A sixteenfold rise in As4 pressure halves C_I0 and halves the diffusivity.

In ordinary zinc doping, zinc itself supplies the holes. The hole density then varies in space and an electric field appears. Neither changes the pressure exponent at fixed C_s, but both change the dependence on concentration.

**2. Native defects and the vapour**

Let P be the partial pressure of As4, P_r a reference pressure, and θ = P/P_r. GaAs is the only condensed phase, the vapour is ideal, and temperature is fixed. The chemical potential μ_GaAs of a formula unit is taken as constant, which neglects the small effects of dilute defects and of pressure on the solid. Exchange with the vapour requires

μ_Ga + μ_As = μ_GaAs,

4μ_As = μ_As4 = μ_r + kT ln θ.

Dividing the second equation by four and inserting μ_As in the first gives

μ_Ga = μ_GaAs − μ_r/4 − (kT/4) ln θ.

Let N be the density of available sites and g_I the free energy of adding one gallium interstitial, without its mixing entropy. Equilibrium with the gallium reservoir means

g_I + kT ln(C_I0/N) = μ_Ga.

Solving for the concentration,

C_I0 = A θ^(−1/4),

A = N exp[(μ_GaAs − μ_r/4 − g_I)/kT].

For a neutral gallium vacancy, let g_V be the free energy of removing an atom from its lattice site, before that atom is returned to the reservoir. Then

g_V + kT ln(C_V0/N) + μ_Ga = 0,

so C_V0 ∝ θ^(+1/4). The product C_I0 C_V0 does not depend on arsenic pressure.

Charged forms follow from carrier exchange. For I_Ga(m+), the reaction I_Ga(0) + m h ⇌ I_Ga(m+) gives a concentration proportional to C_I0 p^m. At fixed p it has the same exponent, −1/4.

**3. Kick-out and dissociative exchange**

Substituting C_I0 into the kick-out equilibrium gives

C_i = K C_s p² θ^(−1/4), with K = A/K_k. (1)

Zinc can also exchange by filling a vacancy:

Zn_i(+) + V_Ga(0) ⇌ Zn_s(−) + 2h.

This is the dissociative mechanism. With equilibrium constant K_d, mass action reads

C_s p²/(C_i C_V0) = K_d,

and hence

C_i = C_s p²/(K_d C_V0) ∝ C_s p² θ^(−1/4).

The pressure law therefore does not identify the exchange mechanism when native defects are in equilibrium. The two reactions differ by creation of an interstitial-vacancy pair, whose equilibrium is already included.

These exponents were tested by making a total free energy stationary while conserving gallium, arsenic, zinc and charge. The dimensionless model has one gallium atom, total arsenic 2 including its reservoir, and total zinc 0.001. Energies in units of kT are 8 ln 10 for each neutral native defect, ln 10 for I_Ga(2+), ln 10 for Zn_s(−), zero for Zn_i(+), and 10 ln 10 for an electron. Holes have zero energy, and each carrier type has one effective state per cell. Site mixing is counted explicitly.

Between θ = 0.1 and 10, the fitted exponents are −0.2500 for I_Ga(0), +0.2500 for V_Ga(0), and −0.2499 for the diffusivity at constant total zinc. Substitutional zinc is then constant to within one part in 10⁴. This test does not use equation (1).

**4. Holes and the electric field**

Now let zinc be the acceptor that sets the hole density. Neglect the charges of Zn_i and native defects in comparison with C_s. For non-degenerate carriers,

p − n = C_s,   pn = n_i²,

where n is the electron density and n_i its intrinsic value. The positive solution is

p = C_s/2 + √(C_s²/4 + n_i²).

To find its slope, differentiate n = n_i²/p, which gives dn = −(n/p)dp. Neutrality then becomes

dp + (n/p)dp = dC_s,

and therefore

d ln p/d ln C_s = C_s/(p + n). (2)

Let E be the electric field and q the positive elementary charge. The hole flux is

J_p = −D_h dp/dx + D_h p qE/kT.

Rearranging gives

qE/kT = d ln p/dx + J_p/(D_h p).

The last term is negligible when holes respond easily, D_h p ≫ D_i C_i, because the hole flux needed to balance ionic current is then driven by a very small gradient of the hole electrochemical potential. In this regime,

qE/kT = d ln p/dx.

The positively charged zinc interstitial obeys

J_i = −D_i dC_i/dx + D_i C_i qE/kT
    = −D_i C_i [d ln C_i/dx − d ln p/dx]
    = −D_i p d(C_i/p)/dx.

Equation (1) gives C_i/p = K θ^(−1/4) C_s p. Thus

J_i = −D_i K θ^(−1/4) p d(C_s p)/dx
    = −D_i K θ^(−1/4) p² [1 + d ln p/d ln C_s] dC_s/dx.

Total zinc conservation is ∂(C_s + C_i)/∂t = −∂J_i/∂x. From (1), dC_i/dC_s is at most 3C_i/C_s, so interstitial storage can be dropped when C_i ≪ C_s. The result is

∂C_s/∂t = ∂/∂x(D_eff ∂C_s/∂x),

D_eff = D_i (C_i/C_s)[1 + C_s/(p + n)]. (3)

At fixed C_s and temperature, p and n are fixed. If D_i is independent of arsenic pressure, equations (1) and (3) give

(∂ln D_eff/∂ln P) at fixed T and C_s = −1/4. (4)

Here "interstitial-limited" means that transport of Zn_i sets the rate, while exchange and native-defect equilibration keep pace.

**5. Concentration limits and other charge states**

For strongly p-type material, C_s ≫ n_i, p approaches C_s and the bracket in (3) approaches 2:

D_eff → 2D_i K C_s² θ^(−1/4).

Without the field, differentiation of C_i ∝ C_s³ would give a factor 3. The field is directed so that it opposes the inward diffusion of positive zinc interstitials, which reduces the factor to 2.

In the intrinsic limit, C_s ≪ n_i, p approaches n_i and the bracket approaches 1:

D_eff → D_i K n_i² θ^(−1/4).

The pressure exponent is the same, but the concentration dependence has disappeared.

For a zinc interstitial of charge r+, charge balance in kick-out requires r + 1 holes, so C_i ∝ C_s p^(r+1) θ^(−1/4). The field changes the flux to −D_i p^r d(C_i/p^r)/dx. Since C_i/p^r is again proportional to C_s p, the bracket in (3) is unchanged. In the strongly p-type limit, D_eff ∝ C_s^(r+1). The pressure exponent remains −1/4, while the concentration exponent carries information about r.

**6. A form suited to computation**

The flux can be made an exact difference within this model. Neutrality gives C_s = p − n_i²/p, so

C_s p = p² − n_i²,   d(C_s p) = 2p dp.

The flux is then

J_i = −2D_i K θ^(−1/4) p² dp/dx
    = −(2/3)D_i K θ^(−1/4) d(p³)/dx. (5)

Between neighbouring cell centres k and k+1, separated by Δx, use

J_(k+1/2) = −(2/3)D_i K θ^(−1/4) [p_(k+1)³ − p_k³]/Δx.

Compute each p from the local C_s, then, over a short time step Δt, add Δt [J_(k−1/2) − J_(k+1/2)]/Δx to C_s in cell k. The same face flux leaves one cell and enters the next, so zinc is conserved. Equation (5) also avoids choosing an average diffusivity at a steep front. Local neutrality itself has a limit there: with the values of the example below, it fails over the last few tens of nanometres of the front, where C_s changes too quickly for the carriers to screen. That distance is small compared with the micrometre depth.

D_i and K enter only as a product. A calibration of D_eff at one pressure can therefore be transferred to another at the same C_s and temperature by

D_eff(C_s, P₂) = D_eff(C_s, P₁)(P₂/P₁)^(−1/4).

**7. Depth at fixed surface concentration**

Consider a deep crystal, initially free of zinc, with C_s held fixed at the surface. Write D_eff = θ^(−1/4) D_r(C_s), where D_r is the diffusivity at P_r, and define τ = θ^(−1/4)t. The diffusion equation becomes

∂C_s/∂τ = ∂/∂x[D_r(C_s)∂C_s/∂x].

Pressure no longer appears. The initial and surface conditions contain no length, so the profile depends on x/√τ. The depth of any chosen C_s at fixed time consequently varies as

x ∝ √τ ∝ θ^(−1/8). (6)

**8. Fixed zinc vapour is a different experiment**

At fixed zinc vapour pressure P_Zn, the surface C_s changes with arsenic pressure. The reaction

Zn(g) + V_Ga(0) ⇌ Zn_s(−) + h

gives

C_s p ∝ P_Zn C_V0 ∝ P_Zn θ^(1/4).

In strongly p-type material p ≈ C_s, hence

C_s ∝ P_Zn^(1/2) θ^(1/8).

At the surface,

D_eff ∝ C_s² θ^(−1/4) ∝ P_Zn.

The increase in C_s cancels the direct effect of arsenic pressure on surface diffusivity. This cancellation is special to the singly charged interstitial: for charge r+, D_eff ∝ C_s^(r+1) θ^(−1/4) gives the exponent (r − 1)/8. With zinc vapour held fixed, the free-energy calculation described above gives exponents of 0.125 for C_s and 0.000 for D_eff. Its zinc reservoir has chemical potential −5 ln 10 in units of kT.

In the intrinsic limit p is fixed, so C_s ∝ θ^(1/4) at fixed P_Zn. D_eff then retains its θ^(−1/4) dependence because it no longer depends on C_s. Pressure data must therefore be labelled by what was held fixed and by the doping regime.

**9. Worked example**

The following are rough model values in the regime of zinc diffusion in GaAs, not fitted material constants (n_i is rounded up; standard gaps and masses give a few times 10¹⁶ cm⁻³ at this temperature, which hardly matters while C_s ≫ n_i):

T = 1000 K, t = 3600 s,
C_s = 1.00 × 10¹⁹ cm⁻³, n_i = 1.00 × 10¹⁷ cm⁻³,
D_i = 1.00 × 10⁻⁵ cm²/s,
C_i = 1.00 × 10¹⁴ cm⁻³ at P_r = 100 Torr As4.

The neutrality formula gives p = 1.0001 × 10¹⁹ cm⁻³, and the bracket in (3) is 1.9998. Thus, at 100 Torr,

D_eff = (1.00 × 10⁻⁵)(10¹⁴/10¹⁹)(1.9998)
      = 2.00 × 10⁻¹⁰ cm²/s.

At the same C_s, the diffusivities at 10 and 1000 Torr are

(2.00 × 10⁻¹⁰)(0.1)^(−1/4) = 3.56 × 10⁻¹⁰ cm²/s,

(2.00 × 10⁻¹⁰)(10)^(−1/4) = 1.12 × 10⁻¹⁰ cm²/s.

Each tenfold pressure increase multiplies D_eff by 0.562. The diffusion length √(D_eff t) at 100 Torr is about 8.5 μm, using the surface diffusivity. It is a length scale, not the depth of a particular concentration.

A reaction-diffusion calculation kept C_i and C_s as separate fields. Zinc passed between them at the rate k(C_i − C_i,eq), with k = 10⁵ s⁻¹ and C_i,eq from (1). The surface condition corresponded to the fixed C_s above. At 100 Torr, half the surface C_s occurs at 7.21 μm; at 1000 Torr it occurs at 5.39 μm. Their ratio is 0.748, compared with 0.750 from (6). Refining the mesh from 60 to 120 cells changes the 100 Torr depth by 0.0025 μm in magnitude, but cells of 10 nm give 7.20 μm, so both depths are uncertain by about 0.01 μm. They also depend on k: the 100 Torr depth is 7.22 μm for k = 10⁶ s⁻¹ and 7.23 μm for instantaneous exchange.

This calculation takes the pressure dependence of C_i,eq and the field qE/kT = d ln p/dx as inputs. It therefore tests the transport reduction and the depth law, while the free-energy calculation tests the origin of the exponent.

The diffusivity can be recovered from the calculated profile without using (3). Set η = x/√t in the diffusion equation:

−(η/2)dC_s/dη = d(D_eff dC_s/dη)/dη.

Integrating from the zinc-free interior to a chosen C_s, where the interior flux is zero, and restoring x gives

D_eff(C_s) = −(1/2t)(dx/dC_s) ∫₀^(C_s) x dC.

At 0.7 of the surface concentration and 100 Torr, this gives 9.69 × 10⁻¹¹ cm²/s; equation (3) gives 9.80 × 10⁻¹¹ cm²/s. The profile value is about 1% lower, mainly because exchange is not instantaneous: on a finer mesh it is 9.66 × 10⁻¹¹ cm²/s for k = 10⁵ s⁻¹ and 9.77 × 10⁻¹¹ cm²/s for k = 10⁶ s⁻¹. A factor 3 in place of 2 would give about 1.47 × 10⁻¹⁰ cm²/s, so the comparison checks the step from the flux with its field term to the factor 2. It does not test the field itself.

A second run set n_i to half the surface C_s, keeping the surface C_i and D_i unchanged. At half the surface concentration, where n_i equals local C_s, the profile and formula both give 6.5 × 10⁻¹¹ cm²/s. This tests the crossover between the two limits. The full numerical output follows this text.

**10. Effects left out of the explicit model**

*Other arsenic molecules.* If As4 ⇌ 2As2 is in equilibrium, the As2 pressure is P₂ = √(K₂P). Counting both species, the total arsenic pressure is P_tot = P + √(K₂P), and

d ln P_tot/d ln P = (P + P₂/2)/(P + P₂).

The exponent against total pressure is therefore

−(1/4)(P + P₂)/(P + P₂/2).

It tends to −1/4 when As4 dominates and to −1/2 when As2 dominates. With the rough value K₂ = 0.050 Torr, P₂ is 2.24 Torr at 100 Torr As4. The mean exponent between 10 and 1000 Torr As4 is −0.253 against total pressure. Against As4 partial pressure it remains −1/4.

*Charged defects.* Adding 10¹⁵ cm⁻³ of I_Ga(2+) at the reference state, together with the charge of Zn_i, changes the calculated exponent to −0.2499. These charges slightly alter p as pressure changes. The fixed-p argument fails well before their concentrations reach C_s: with I_Ga(2+) at 7% of C_s, the same neutrality condition gives an exponent of about −0.18.

*Degenerate holes.* Replace p in mass action by the hole activity a = N_v exp(η_h), where N_v is the effective valence-band density and η_h is the hole Fermi level measured into the band, divided by kT. The field becomes d ln a/dx in units of kT/q, and the bracket in (3) becomes 1 + d ln a/d ln C_s. For a rough hole mass of 0.50 electron masses, N_v = 5.4 × 10¹⁹ cm⁻³. At the example's C_s, a/p = 1.07 and the bracket is 2.07. The pressure exponent is unchanged because a is fixed by C_s.

*Coulomb interaction.* A singly charged ion surrounded by a linear screening cloud has its free energy lowered by kT ℓ/(2λ). Here ℓ = q²/(4πεkT), ε is the permittivity, and λ⁻² = 4πℓ(2C_s), counting acceptors and holes. The factor 1/2 comes from charging the ion gradually. For relative permittivity 13, ℓ = 1.29 nm and λ = 1.76 nm, giving an activity coefficient γ = exp[−ℓ/(2λ)] = 0.69. If all charged species have this coefficient, mass action reads

γC_i = K(γC_s)(γp)² θ^(−1/4),

so C_i is multiplied by γ² = 0.48 relative to the ideal formula with the same K. Since ln γ varies as √C_s, the bracket in (3) also changes, from 2 to 2 + ln γ = 1.63. Because ℓ and λ are comparable, and the thermal wavelength of a hole (3.3 nm for the mass used above) exceeds λ, this classical linear estimate gives only the rough size of the effect. If the acceptors cannot rearrange and holes alone screen, γ is 0.77 and the bracket is 1.74. A calibration at the chosen C_s absorbs the factor there, but not its variation with C_s. At fixed C_s this estimate contains no arsenic-pressure dependence.

*Removal of gallium interstitials.* Kick-out produces one gallium interstitial for each zinc atom that becomes substitutional. Let s be the ratio of the actual to the equilibrium interstitial concentration. With reaction rate R and local sinks removing interstitials at rate S(s − 1), steady removal gives s = 1 + R/S. Then

R = k(C_i − sC_i,eq)
  = (C_i − C_i,eq)/(1/k + C_i,eq/S).

The rate coefficient is S = κD_I C_I, where κ is sink strength and D_I and C_I are the diffusivity and equilibrium concentration of I_Ga(2+). Using κ = 10⁸ cm⁻², D_I = 10⁻⁶ cm²/s and C_I = 10¹⁵ cm⁻³ at the reference state reduces the calculated 100 Torr depth of half the surface C_s by 3.8%. This is a case of strong sinks: if they are dislocations, κ is roughly their density, and 10⁸ cm⁻² is far above that of ordinary GaAs wafers. The estimate also omits diffusion of the gallium interstitials, which reaches over κ^(−1/2) = 1 μm, and their escape to the surface; with both included the reduction is about 3%. With few internal sinks, escape over a depth L = 7.2 μm removes interstitials at a rate of order D_I C_I/L² ≈ 2 × 10¹⁵ cm⁻³ s⁻¹ when s − 1 is one. Zinc incorporation produces them at about C_s/t ≈ 3 × 10¹⁵ cm⁻³ s⁻¹, so s − 1 is of order one. Native equilibrium then fails, and the profile must be found by solving for s. If the surface keeps s = 1 and there are no internal sinks, the zinc and gallium-interstitial fluxes both carry the factor θ^(−1/4), so the depth law (6) survives in this kick-out model. Internal sinks introduce a length, κ^(−1/2), and can change that law when s differs appreciably from 1.

*Temperature.* For a rough activation energy of 2.0 eV, a 10 K rise multiplies D_eff by 1.26. To produce the same increase through (4), arsenic pressure would have to fall by a factor 1.26⁴, about 2.5. A pressure series therefore needs close temperature control.

**11. Use for a real diffusion process**

For zinc-diffused GaAs, acceptor concentrations around 10¹⁹ cm⁻³ and micrometre depths are a reasonable process regime, but the example's separate values of C_i, D_i and the sink parameters are not established material data. Its calculated depth should not be used as a process prediction. Real processing may break the assumptions of fixed surface C_s and equilibrium native defects. Fixing zinc vapour instead changes the strongly p-type surface exponent from −1/4 to (r − 1)/8, which is 0 only for a singly charged zinc interstitial; too few sinks for gallium interstitials can change the profile itself. Before transferring a calibration, check that GaAs remains the only condensed phase, that surface C_s is known at each pressure, and that gallium interstitials have time to equilibrate.

Values computed for the example and the checks

```
FREE-ENERGY TEST (dimensionless model)
Exponent, neutral Ga interstitial: -0.25000
Exponent, Ga interstitial 2+: -0.24988
Exponent, Ga vacancy: 0.25000
Exponent, D at fixed Cs: -0.24991
Exponent, Cs at fixed Zn vapour: 0.12519
Exponent, D at fixed Zn vapour: 0.00001
EXAMPLE INPUTS (rough model values)
Temperature: 1000 K; time: 3600 s
Cs: 1.00e+19 cm^-3; n_i: 1.00e+17 cm^-3
C_i at 100 Torr As4: 1.00e+14 cm^-3
D_i: 1.00e-05 cm^2/s
Exchange rate in simulation: 1.0e+05 s^-1
EXAMPLE RESULTS
Hole concentration: 1.00010e+19 cm^-3
Factor 1+Cs/(p+n): 1.99980
D at 10 Torr As4: 3.5562e-10 cm^2/s
D at 100 Torr As4: 1.9998e-10 cm^2/s
D at 1000 Torr As4: 1.1246e-10 cm^2/s
D ratio, 1000/100 Torr: 0.5623
sqrt(D*time), 100 Torr: 8.485 um
Half-Cs depth, 100 Torr: 7.205 um
Half-Cs depth, 1000 Torr: 5.393 um
Depth ratio: 0.7484
Inverse-eighth-root prediction: 0.7499
Mesh shift, 60 to 120 cells: -0.0025 um
PROFILE TEST
D from profile at 0.7 Cs: 9.6914e-11 cm^2/s
D from formula at 0.7 Cs: 9.8000e-11 cm^2/s
Crossover test, n_i/Cs=0.5, profile: 6.4902e-11 cm^2/s
Crossover test, formula: 6.5006e-11 cm^2/s
NEGLECTED EFFECTS (rough model inputs)
Ga interstitial 2+: 1.0e+15 cm^-3; D: 1.0e-06 cm^2/s
Exponent with charged defects: -0.249860
As2 constant P2^2/P4: 0.050 Torr
As2 at 100 Torr As4: 2.236 Torr
Exponent against total As pressure: -0.25337
Hole mass: 0.50 m_e; valence density: 5.399e+19 cm^-3
Degeneracy, hole activity/density: 1.0675
Degenerate factor replacing 2: 2.0651
Relative permittivity: 13.0
Coulomb length: 1.285 nm; screening: 1.759 nm
Coulomb activity coefficient: 0.694
Coulomb factor on C_i (gamma^2): 0.482
Sink strength: 1.0e+08 cm^-2
Depth change from finite sinks: -3.84 %
Activation energy: 2.0 eV
D factor for a 10 K rise: 1.2583
```
